# Negative eigenvalues of the multicomponent diffusivity matrix and Sylvester's law of inertia: verification in Python

```python
"""
Result under test: if the mobility M is symmetric positive definite and H is the
symmetric free-energy Hessian, the diffusivity D = M H has real eigenvalues and
the same numbers of negative, zero and positive eigenvalues as H.
Symbols: x = atomic fractions (Ni, Fe, Cu); w = pair interaction energies (meV);
kT = thermal energy (meV); tracer = tracer diffusivities (nm^2/s);
L = lattice-frame Onsager matrix; M = number-fixed mobility (nm^2/s/meV);
D = interdiffusion matrix (nm^2/s). One component (default Cu) is eliminated.
Material parameters are rough, rounded values for a Cu-rich Cu-Ni-Fe alloy.
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq, minimize_scalar

rng = np.random.default_rng(7)
KB = constants.k / constants.e * 1e3              # meV/K
GPA_NM3 = 1e9 * 1e-27 / constants.e * 1e3         # meV per GPa nm^3


def inertia(values, tol=1e-8):
    r = np.real(values)
    return (int(np.sum(r < -tol)), int(np.sum(abs(r) <= tol)),
            int(np.sum(r > tol)))


def random_spd(n):
    q = np.linalg.qr(rng.normal(size=(n, n)))[0]
    return (q * 10 ** rng.uniform(-1, 1, n)) @ q.T


# Random matrices with prescribed inertia, zero eigenvalues included
trials = 0
for n in range(2, 7):
    for negative in range(n + 1):
        for zero in range(n - negative + 1):
            for repeat in range(5):
                d = rng.uniform(0.5, 3, n)
                d[:negative] *= -1
                d[negative:negative + zero] = 0
                q = np.linalg.qr(rng.normal(size=(n, n)))[0]
                hess = (q * d) @ q.T
                mob = random_spd(n)
                ev = np.linalg.eigvals(mob @ hess)
                assert np.max(abs(ev.imag)) < 1e-8
                assert inertia(ev) == (negative, zero, n - negative - zero)
                trials += 1
                if zero == 0:
                    # non-symmetric mobility: count by real part
                    a = rng.normal(size=(n, n))
                    ev = np.linalg.eigvals((mob + a - a.T) @ hess)
                    assert np.sum(ev.real < 0) == negative


def hessian(x, kT, w, s=1.0, drop=2):
    keep = [i for i in range(3) if i != drop]
    a = np.zeros((3, 2))
    a[keep, [0, 1]] = 1
    a[drop] = -1
    return a.T @ (np.diag(kT / x) + s * w) @ a


def mobility(x, L, drop=2):
    keep = [i for i in range(3) if i != drop]
    p = (np.eye(3) - np.outer(x, np.ones(3)))[keep]
    return p @ L @ p.T


def lowest(matrix):
    return np.min(np.linalg.eigvals(matrix).real)


x = np.array([0.2, 0.2, 0.6])
w_NiFe, w_NiCu, w_FeCu = -50.0, 50.0, 300.0
w = np.array([[0, w_NiFe, w_NiCu], [w_NiFe, 0, w_FeCu], [w_NiCu, w_FeCu, 0]])
tracer = np.array([2.0, 10.0, 20.0])
T = 900.0
kT = KB * T
wavelength = 10.0
k = 2 * np.pi / wavelength
L = np.diag(x * tracer) / kT
H = hessian(x, kT, w)
M = mobility(x, L)
D = M @ H
eH, eM = np.linalg.eigvalsh(H), np.linalg.eigvalsh(M)
eD, V = np.linalg.eig(D)
order = np.argsort(eD)
eD, V = eD[order], V[:, order]
assert eM[0] > 0 and inertia(eD) == inertia(eH)

# Eigenvectors of D are orthogonal in the metric of the inverse mobility
gram = V.T @ np.linalg.inv(M) @ V
assert abs(gram[0, 1]) < 1e-10 * np.sqrt(gram[0, 0] * gram[1, 1])


# Growth matrix from nonlinear fluxes; potentials are derivatives of total G
def total_G(N):
    tot = N.sum(axis=0)
    mix = kT * (N * np.log(N / tot)).sum(axis=0)
    return mix + 0.5 * (N * (w @ N)).sum(axis=0) / tot


def potentials(comp):
    out = np.zeros_like(comp)
    for i in range(3):
        N = comp.astype(complex)
        N[i] += 1e-30j
        out[i] = total_G(N).imag / 1e-30
    return out


npts, eps = 16, 1e-4
z = np.arange(npts) * wavelength / npts
qgrid = 2 * np.pi * np.fft.fftfreq(npts, wavelength / npts)


def ddz(f):
    return np.fft.ifft(1j * qgrid * np.fft.fft(f, axis=-1), axis=-1).real


growth = np.zeros((2, 2))
for j in range(2):
    direction = np.array([0.0, 0.0, -1.0])
    direction[j] = 1.0
    comp = x[:, None] + eps * direction[:, None] * np.cos(k * z)
    flux = -comp * tracer[:, None] / kT * ddz(potentials(comp))
    flux = flux - comp * flux.sum(axis=0)
    rate = -ddz(flux)[:2]
    growth[:, j] = 2 / npts * (rate @ np.cos(k * z)) / eps
flux_error = np.max(abs(growth + k**2 * D)) / np.max(abs(k**2 * D))
assert flux_error < 1e-5
assert np.sum(np.linalg.eigvals(growth).real > 0) == inertia(eH)[0]

# Choice of eliminated component changes H but not the spectrum of D
H_by_drop = []
for drop in range(3):
    h = hessian(x, kT, w, drop=drop)
    H_by_drop.append(np.linalg.eigvalsh(h))
    ev = np.sort(np.linalg.eigvals(mobility(x, L, drop) @ h).real)
    assert np.allclose(ev, eD, rtol=1e-10)
    assert inertia(H_by_drop[-1]) == inertia(eH)


# Spinodal temperature from H and from D with two very different kinetics
def spinodal(function):
    return brentq(function, 500, 2000, xtol=1e-9)


T_spin = spinodal(lambda t: lowest(hessian(x, KB * t, w)))
for tr in (tracer, np.array([50.0, 0.1, 3.0])):
    mob = mobility(x, np.diag(x * tr))
    t_D = spinodal(lambda t: lowest(mob @ hessian(x, KB * t, w)))
    assert abs(t_D - T_spin) < 1e-5

# Just below the spinodal: positive diagonal of D, yet one negative eigenvalue
T_near = 1150.0
H_near = hessian(x, KB * T_near, w)
D_near = mobility(x, np.diag(x * tracer) / (KB * T_near)) @ H_near
e_near = np.sort(np.linalg.eigvals(D_near).real)
assert np.all(np.diag(D_near) > 0) and inertia(e_near)[0] == 1

# Loss of positive definiteness
one_frozen = mobility(x, np.diag(x * np.array([0.0, 10.0, 20.0])) / kT)
assert np.linalg.eigvalsh(one_frozen)[0] > 0
e_one = np.sort(np.linalg.eigvals(one_frozen @ H).real)
assert inertia(e_one) == inertia(eH)
slow = 1e-3
M_slow = mobility(x, np.diag(x * tracer * np.array([1, slow, slow])) / kT)
e_slow = np.sort(np.linalg.eigvals(M_slow @ H).real)
assert inertia(e_slow) == inertia(eH)
M_two = mobility(x, np.diag(x * np.array([2.0, 0.0, 0.0])) / kT)
e_two = np.sort(np.linalg.eigvals(M_two @ H).real)
assert inertia(e_two) == (0, 1, 1)

# Equal repulsions at equal fractions: two unstable directions
x_eq = np.ones(3) / 3
w_eq = 300.0 * (np.ones((3, 3)) - np.eye(3))
H_eq = hessian(x_eq, kT, w_eq)
D_eq = mobility(x_eq, np.diag(x_eq * tracer) / kT) @ H_eq
e_eq = np.sort(np.linalg.eigvals(D_eq).real)
assert inertia(e_eq) == inertia(np.linalg.eigvalsh(H_eq)) == (2, 0, 0)

# Neglected effect 1: nonlocal energy, fcc nearest neighbours, wave along [100]
a_lat = 0.36


def neighbour_factor(lam):
    return (4 + 8 * np.cos(np.pi * a_lat / lam)) / 12


def layer_energy(c):
    near = (4 * c + 4 * np.roll(c, 1, axis=1) + 4 * np.roll(c, -1, axis=1)) / 12
    return np.sum(kT * c * np.log(c) + 0.5 * c * (w @ near))


layers, step = 12, 1e-3
for v in ([1, 0, -1], [0, 1, -1], [1, -0.5, -0.5]):
    v = np.array(v, float)
    wave = np.outer(v, np.cos(2 * np.pi * np.arange(layers) / layers))
    base = np.outer(x, np.ones(layers))
    second = (layer_energy(base + step * wave) + layer_energy(base - step * wave)
              - 2 * layer_energy(base)) / layers
    Hk = hessian(x, kT, w, neighbour_factor(layers * a_lat / 2))
    assert abs(second / (0.5 * step**2 * v[:2] @ Hk @ v[:2]) - 1) < 1e-3
lam_c = brentq(lambda lam: lowest(hessian(x, kT, w, neighbour_factor(lam))),
               a_lat, 100)
D_nonlocal = lowest(M @ hessian(x, kT, w, neighbour_factor(wavelength)))

# Neglected effect 2: coherency strain for layers normal to [100]
C11, C12 = 170.0, 120.0
misfit = np.array([-0.025, -0.010])
Y = (C11 + 2 * C12) * (C11 - C12) / C11
relaxed = minimize_scalar(lambda e: 0.5 * C11 * (2 + e * e) + C12 * (1 + 2 * e))
assert abs(relaxed.fun / Y - 1) < 1e-8            # energy density at unit strain
H_strain = 2 * Y * a_lat**3 / 4 * GPA_NM3 * np.outer(misfit, misfit)
D_strain = lowest(M @ (H + H_strain))
T_strain = spinodal(lambda t: lowest(hessian(x, KB * t, w) + H_strain))

# Neglected effect 3: vacancy wind (Manning form, fcc correlation factor)
f0 = 0.7815
c = x * tracer
L_wind = (np.diag(c) + (1 - f0) / f0 * np.outer(c, c) / c.sum()) / kT
M_wind = mobility(x, L_wind)
assert np.linalg.eigvalsh(M_wind)[0] > 0
D_wind = lowest(M_wind @ H)

# Neglected effect 4: interactions weaker by 20 percent, with strain as well
T_weak = spinodal(lambda t: lowest(hessian(x, KB * t, 0.8 * w) + H_strain))
H_weak = hessian(x, kT, 0.8 * w) + H_strain
D_weak = lowest(M @ H_weak)
assert (D_weak < 0) == (np.linalg.eigvalsh(H_weak)[0] < 0) == (T_weak > T)


def show(label, values, unit, digits=4):
    text = ", ".join(f"{u:.{digits}g}" for u in np.ravel(values))
    print(f"{label}: {text} {unit}")


print("Random matrices, sizes 2 to 6, inertia matched:", trials)
show("Fractions Ni, Fe, Cu", x, "")
show("Interactions NiFe, NiCu, FeCu", [w_NiFe, w_NiCu, w_FeCu], "meV")
show("Tracer diffusivities Ni, Fe, Cu", tracer, "nm^2/s")
show("Temperature", T, "K")
show("kT", kT, "meV")
show("H rows (Ni, Fe)", H, "meV")
show("Eigenvalues of H", eH, "meV")
show("kT*M rows", kT * M, "nm^2/s")
show("Eigenvalues of kT*M", kT * eM, "nm^2/s")
show("D rows", D, "nm^2/s")
show("Eigenvalues of D", eD, "nm^2/s")
show("Lowest eigenvalue of D", eD[0] * 1e-14, "cm^2/s")
print("Inertia (neg, zero, pos) of H and D:", inertia(eH), inertia(eD))
show("Unstable eigenvector, Fe/Ni amplitude ratio", V[1, 0] / V[0, 0], "")
show("Relative error of D against nonlinear fluxes", flux_error, "", 2)
for name, ev in zip(("Ni", "Fe", "Cu"), H_by_drop):
    show(f"Eigenvalues of H with {name} eliminated", ev, "meV")
show("Wavelength", wavelength, "nm")
show("Growth time 1/(k^2 |D_low|)", 1 / (k**2 * abs(eD[0])), "s", 3)
show("Spinodal temperature", T_spin, "K")
show("Temperature near spinodal", T_near, "K")
show("H rows there", H_near, "meV")
show("D rows there (900 K tracer values)", D_near, "nm^2/s")
show("Eigenvalues of D there", e_near, "nm^2/s")
show("Only Ni frozen: eigenvalues of D", e_one, "nm^2/s")
show("Slowing factor of Fe and Cu", slow, "")
show("Fe and Cu slowed: eigenvalues of D", e_slow, "nm^2/s")
print("Fe and Cu frozen: inertia of D:", inertia(e_two))
show("Fe and Cu frozen: nonzero eigenvalue of D", e_two[1], "nm^2/s")
show("Equal-repulsion model: interaction", w_eq[0, 1], "meV")
show("Equal-repulsion model: eigenvalues of H", np.linalg.eigvalsh(H_eq), "meV")
show("Equal-repulsion model: eigenvalues of D", e_eq, "nm^2/s")
show("Lattice parameter", a_lat, "nm")
show("Nonlocal energy: critical wavelength", lam_c, "nm", 3)
show("Nonlocal energy: lowest D at 10 nm", D_nonlocal, "nm^2/s")
show("Elastic constants C11, C12", [C11, C12], "GPa")
show("Elastic modulus Y", Y, "GPa")
show("Misfit per fraction Ni, Fe", misfit, "")
show("Strain term in H, rows", H_strain, "meV", 3)
show("Strain: lowest D", D_strain, "nm^2/s")
show("Strain: spinodal temperature", T_strain, "K")
show("Fcc correlation factor", f0, "")
show("Vacancy wind: lowest D", D_wind, "nm^2/s")
show("Interactions -20% and strain: spinodal", T_weak, "K")
show("Interactions -20% and strain: lowest D", D_weak, "nm^2/s")
print("OK")
```

Printed output:

```
Random matrices, sizes 2 to 6, inertia matched: 400
Fractions Ni, Fe, Cu: 0.2, 0.2, 0.6 
Interactions NiFe, NiCu, FeCu: -50, 50, 300 meV
Tracer diffusivities Ni, Fe, Cu: 2, 10, 20 nm^2/s
Temperature: 900 K
kT: 77.56 meV
H rows (Ni, Fe): 417, -270.7, -270.7, -82.96 meV
Eigenvalues of H: -201.5, 535.6 meV
kT*M rows: 0.816, 0.096, 0.096, 1.776 nm^2/s
Eigenvalues of kT*M: 0.8065, 1.786 nm^2/s
D rows: 4.053, -2.951, -5.684, -2.235 nm^2/s
Eigenvalues of D: -4.254, 6.072 nm^2/s
Lowest eigenvalue of D: -4.254e-14 cm^2/s
Inertia (neg, zero, pos) of H and D: (1, 0, 1) (1, 0, 1)
Unstable eigenvector, Fe/Ni amplitude ratio: 2.815 
Relative error of D against nonlinear fluxes: 3.7e-08 
Eigenvalues of H with Ni eliminated: -78.68, 1371 meV
Eigenvalues of H with Fe eliminated: -118.4, 911 meV
Eigenvalues of H with Cu eliminated: -201.5, 535.6 meV
Wavelength: 10 nm
Growth time 1/(k^2 |D_low|): 0.595 s
Spinodal temperature: 1198 K
Temperature near spinodal: 1150 K
H rows there: 560.7, -234.8, -234.8, 60.66 meV
D rows there (900 K tracer values): 4.389, -1.875, -3.665, 0.8597 nm^2/s
Eigenvalues of D there: -0.5358, 5.785 nm^2/s
Only Ni frozen: eigenvalues of D: -4.144, 4.156 nm^2/s
Slowing factor of Fe and Cu: 0.001 
Fe and Cu slowed: eigenvalues of D: -0.004764, 1.811 nm^2/s
Fe and Cu frozen: inertia of D: (0, 1, 1)
Fe and Cu frozen: nonzero eigenvalue of D: 1.806 nm^2/s
Equal-repulsion model: interaction: 300 meV
Equal-repulsion model: eigenvalues of H: -202, -67.33 meV
Equal-repulsion model: eigenvalues of D: -4.594, -1.58 nm^2/s
Lattice parameter: 0.36 nm
Nonlocal energy: critical wavelength: 1.27 nm
Nonlocal energy: lowest D at 10 nm: -4.181 nm^2/s
Elastic constants C11, C12: 170, 120 GPa
Elastic modulus Y: 120.6 GPa
Misfit per fraction Ni, Fe: -0.025, -0.01 
Strain term in H, rows: 11, 4.39, 4.39, 1.76 meV
Strain: lowest D: -4.135 nm^2/s
Strain: spinodal temperature: 1189 K
Fcc correlation factor: 0.7815 
Vacancy wind: lowest D: -4.481 nm^2/s
Interactions -20% and strain: spinodal: 949.8 K
Interactions -20% and strain: lowest D: -0.7098 nm^2/s
OK
```
